# Why platinum stabilizes NiSi against conversion to NiSi2

**Why does a few per cent of platinum keep a NiSi film on silicon from turning into NiSi2, and by how much does it change the driving force?**

**What platinum changes**

A nickel monosilicide contact lies on a practically unlimited supply of silicon, with which it can react:

$$\mathrm{NiSi+Si\rightarrow NiSi_2}.$$

Let $D_0>0$ be the free energy released per mole of Ni when no platinum is present. The disilicide is then the stable phase, and NiSi survives because NiSi2 must first nucleate. If $D_0$ is small, a modest change in it matters.

NiSi and PtSi share a crystal structure, so Pt can replace Ni on the metal sites of the monosilicide. Let $x$ be the fraction of these sites held by Pt. The NiSi2 structure accepts Pt poorly, so a growing disilicide nucleus must draw mostly Ni out of the mixed crystal. This lowers the total mixing entropy of the crystal, and the loss is paid for out of $D_0$.

The price per Ni atom follows from counting. With $n$ Pt atoms placed at random on $N$ metal sites, there are $\binom{N}{n}$ arrangements. Withdrawing one Ni atom together with its site leaves $N-1$ sites and the same $n$ Pt atoms, so the number changes by the factor

$$\frac{\binom{N-1}{n}}{\binom{N}{n}}=\frac{N-n}{N}=1-x .$$

The entropy of the crystal changes by $R\ln(1-x)$ per mole of Ni withdrawn, which is negative. The corresponding free-energy cost is $-RT\ln(1-x)$. Equivalently, mixing lowers the chemical potential of Ni in the monosilicide to

$$\mu_{\rm Ni}=RT\ln(1-x),$$

measured from pure NiSi. The same argument for Pt gives $\mu_{\rm Pt}=RT\ln x$, measured from pure PtSi. Both expressions assume random mixing with no mixing enthalpy.

**The driving force with limited solubility**

Suppose that a nucleus of disilicide has a Pt fraction $y$ on its metal sites, also randomly mixed. Let $g_{\rm Pt}$ be the free-energy cost, per mole of Pt, of turning PtSi and Si into a disilicide with the NiSi2 structure. Silicon is taken as pure and in excess, strain is neglected, and the monosilicide is large enough that one nucleus does not alter $x$.

The driving force is the free energy released per mole of metal atoms in the nucleus. It equals the chemical potentials of the atoms in the reservoir minus the free energy of the nucleus:

$$
\begin{aligned}
D(y)={}&(1-y)\left[D_0+RT\ln\frac{1-x}{1-y}\right]\\
&+y\left[-g_{\rm Pt}+RT\ln\frac{x}{y}\right].
\end{aligned}
$$

The most favourable nucleus maximizes $D(y)$. In the derivative, the terms $+RT$ and $-RT$ that come from differentiating the two logarithms cancel, leaving

$$\frac{dD}{dy}=-\left[D_0+RT\ln\frac{1-x}{1-y}\right]+\left[-g_{\rm Pt}+RT\ln\frac{x}{y}\right].$$

The second derivative is $-RT/[y(1-y)]<0$, so the stationary point is a maximum. Setting the first derivative to zero and collecting the logarithms gives

$$\frac{y}{1-y}=K\,\frac{x}{1-x},\qquad K=\exp\left[-\frac{g_{\rm Pt}+D_0}{RT}\right].$$

$K$ is the partition coefficient: the Pt/Ni ratio in the nucleus divided by that in the monosilicide.

At the maximum the two square brackets are equal. Their weights $1-y$ and $y$ add to one, so $D$ equals either bracket. The partition relation gives $1-y=(1-x)/(1-x+Kx)$. Inserting this in the first bracket yields

$$\boxed{D(x)=D_0+RT\ln\left[1-x(1-K)\right]}$$

For small $x$ the shift is $-RT(1-K)x$. Two conditions are needed for stabilization: Pt must mix into the monosilicide, and the disilicide must accept it less readily, $K<1$. If $K=1$, both phases gain equally from mixing and the shift is zero. If $K>1$, the additive favours the disilicide.

**From a solubility to the partition coefficient**

Let $y_s$ be the Pt fraction of NiSi2 in equilibrium with both silicon and a monosilicide of composition $x_{\rm eq}$. In equilibrium, moving either metal between the phases releases no free energy, so both brackets vanish:

$$x_{\rm eq}=1-(1-y_s)e^{-D_0/RT},\qquad g_{\rm Pt}=RT\ln\frac{x_{\rm eq}}{y_s}.$$

A solubility therefore fixes $K$ once $D_0$ is known. It also gives the threshold for true stability: for $x>x_{\rm eq}$ the driving force is negative. Below the threshold, Pt makes the monosilicide less unstable without making it the equilibrium state.

Take as round model parameters $T=1000$ K, $D_0=2000$ J/mol and $y_s=0.01$. They are not measured properties of a particular film. With $RT=8314.5$ J/mol,

$$x_{\rm eq}=1-0.99\,e^{-2000/8314.5}=0.222,$$

$$g_{\rm Pt}=8.3145\ln\frac{0.2217}{0.010}=25.8\ \text{kJ/mol},$$

and $K=\exp[-(25.76+2.00)/8.3145]=0.0355$.

For 5% Pt on the metal sites,

$$D-D_0=8314.5\ln[1-0.05(1-0.0355)]=-411\ \text{J/mol}.$$

The driving force falls from 2000 to 1589 J/mol, a loss of about one fifth. For $x=0.10$ the shift is $-843$ J/mol, leaving 1157 J/mol. At $x=0.25$, beyond the threshold, $D=-294$ J/mol and the conversion does not start.

The role of solubility appears when $x=0.05$ is held fixed and $K$ is varied. The shift is $-426$ J/mol for $K=0$, $-211$ J/mol for $K=0.5$, zero for $K=1$, and $+406$ J/mol for $K=2$. For the chosen $D_0$, a solubility of 1% is thus already close to complete rejection in its effect on the onset. For a much smaller $D_0$, the same solubility means a larger $K$ and a smaller shift in J/mol, although the shift is then a larger fraction of $D_0$.

**Why the whole mixing entropy is not subtracted**

The molar entropy of mixing is

$$S_{\rm mix}=-R[x\ln x+(1-x)\ln(1-x)].$$

It is tempting to use $D_0-TS_{\rm mix}$ as the driving force. But $S_{\rm mix}$ is lost in full only if the alloy is separated completely into pure NiSi2 and pure PtSi. The first nucleus does not do this.

The connection can be worked out for $K=0$. Start with one mole of metal atoms and let $c$ moles of Ni have been converted. The remaining monosilicide holds $1-c$ moles of metal, of which $1-x-c$ are Ni. The total energy released by complete conversion of the Ni is

$$E=\int_0^{1-x}\left[D_0+RT\ln\frac{1-x-c}{1-c}\right]dc .$$

Substituting $u=1-x-c$ in the numerator and $v=1-c$ in the denominator gives

$$\int_0^{1-x}\ln u\,du=(1-x)\ln(1-x)-(1-x),$$

$$\int_x^1\ln v\,dv=-1-x\ln x+x .$$

Subtracting the second from the first, the terms without logarithms cancel, and

$$E=(1-x)D_0-TS_{\rm mix}.$$

The full entropy is the accumulated price of the whole conversion. The price per Ni atom rises as the remainder becomes richer in Pt.

At $x=0.05$, $TS_{\rm mix}=1651$ J/mol and $E=1900-1651=249$ J/mol. At $x=0.10$, $TS_{\rm mix}=2703$ J/mol and $E=1800-2703=-903$ J/mol. Complete separation is then uphill, yet the onset driving force for $K=0$ is still $2000+8314.5\ln 0.90\approx1120$ J/mol. A negative $E$ therefore does not show that the monosilicide is stable. It shows only that the fully separated state lies above the starting alloy. Nor does a positive $E$ mean that conversion runs to completion. For $K=0$ it stops when the price of the next Ni atom equals $D_0$, that is, when the Pt fraction of the remaining monosilicide reaches $1-e^{-D_0/RT}=0.214$.

With the finite solubility restored, and with metal atoms free to redistribute, conversion at $y_s<x<x_{\rm eq}$ stops when the two phases have compositions $y_s$ and $x_{\rm eq}$. If $f$ is the converted fraction of metal atoms, conservation of Pt requires $x=fy_s+(1-f)x_{\rm eq}$, so

$$f=\frac{x_{\rm eq}-x}{x_{\rm eq}-y_s}.$$

For 5% Pt this is $(0.2217-0.05)/(0.2217-0.01)=0.81$; for 10% it is 0.575. The equilibrium state is a mixture of disilicide and Pt-enriched monosilicide.

**What if platinum cannot move away?**

The boxed formula lets the nucleus choose its composition. If diffusion is too slow for this, the nucleus inherits the composition of the spot where it forms. Take a spot with the average composition, $y=x$. Both logarithms in $D(y)$ then vanish, because no unmixing takes place, and

$$D_{\rm trapped}=(1-x)D_0-xg_{\rm Pt}=D_0-x(D_0+g_{\rm Pt}).$$

For $x=0.05$ this is $2000-0.05\times27760\approx610$ J/mol, well below 1589 J/mol. For $x=0.10$ it is about $-780$ J/mol, so a nucleus of average composition cannot form there. Each mole of trapped Pt costs $D_0+g_{\rm Pt}$: the free energy that Ni in its place would have released, plus the cost of putting Pt in the wrong structure. Mixing entropy plays no part at this composition. Spots that happen to be poor in Pt are more favourable, but large ones are rare.

The two effects can be weighed together. In a random frozen alloy each metal site of the nucleus holds Ni with probability $1-x$ and Pt with probability $x$. The average Boltzmann factor per site is therefore

$$(1-x)e^{D_0/RT}+x\,e^{-g_{\rm Pt}/RT}=e^{D(x)/RT},$$

where $D(x)$ is the boxed driving force. For clusters of one fixed size, averaged over many spots and with the same interface energy, the Boltzmann factor is thus the same as with rejection: the rarity of Pt-poor spots takes the place of the entropy cost of unmixing. This does not make the nucleation rates equal. A cluster must pass the highest energy met along its whole growth, and once it outgrows its Pt-poor spot it advances into alloy where only $D_{\rm trapped}$ drives it. The boxed driving force therefore gives only an upper bound on the nucleation factor in a frozen alloy. With the barrier model of the next section, the critical size in alloy of average composition at $x=0.05$ is about $333\times(2000/612)^3\approx11\,600$ metal atoms, against about 660 with rejection, so a cluster that has filled a favourable spot of 660 sites still has to climb. At $x=0.10$, where $D_{\rm trapped}<0$, growth beyond the spot stays uphill at every size, and conversion needs Pt to diffuse away.

**Why a modest shift can matter so much**

In classical nucleation theory a nucleus with $s$ metal atoms has, in units of $k_BT$, the energy

$$W(s)=As^{2/3}-\delta s,\qquad \delta=\frac{D}{RT},$$

where $A$ describes the interface. Setting $dW/ds=\tfrac23As^{-1/3}-\delta=0$ gives $s^*=(2A/3\delta)^3$. Since $A(s^*)^{2/3}=\tfrac32\delta s^*$,

$$W^*=\frac{\delta s^*}{2}=\frac{4A^3}{27\delta^2}.$$

If Pt leaves $A$ unchanged, the barrier varies as $D^{-2}$. Choose a Pt-free barrier of 40 $k_BT$, which corresponds to $s^*=2\times40/(2000/8314.5)\approx333$ metal atoms. With 5% Pt the barrier grows by $(2000/1589)^2=1.58$, to 63.4 $k_BT$. The Boltzmann factor in the nucleation rate falls by $e^{-23.4}\approx7\times10^{-11}$. With 10% Pt the barrier is about 120 $k_BT$.

These suppression factors depend strongly on the assumed 40 $k_BT$ and on an unchanged interface energy. They show how a loss of one fifth in driving force can block nucleation at a given temperature; they do not predict a rate. A transformation temperature would also require $D_0(T)$, the interface energy and the atomic mobility.

**How far the entropy argument can be trusted**

Real Ni and Pt need not mix ideally. Add a mixing energy $\Omega n_{\rm Ni}n_{\rm Pt}/n$ to the monosilicide, with $n=n_{\rm Ni}+n_{\rm Pt}$. Its contribution to the Ni potential is

$$\frac{\partial}{\partial n_{\rm Ni}}\frac{\Omega n_{\rm Ni}n_{\rm Pt}}{n}=\Omega x-\Omega x(1-x)=\Omega x^2 .$$

At $K=0$ the driving force therefore changes by $\Omega x^2$, which is second order in $x$, whereas the entropy term is first order. For $\Omega=\pm10$ kJ/mol and $x=0.05$ the change is $\pm25$ J/mol, against an ideal shift of $-426$ J/mol. When Pt does enter the disilicide, $\Omega$ also changes the Pt potential by $\Omega(1-x)^2$, and hence the partition coefficient. With $g_{\rm Pt}$ kept at 25.8 kJ/mol, the driving force at $x=0.05$ then changes by $-35$ J/mol for $\Omega=-10$ kJ/mol and by $+55$ J/mol for $\Omega=+10$ kJ/mol. The threshold lies at larger $x$ and is more sensitive. With $y_s=0.01$ fixed, the condition $D_0+RT\ln[(1-x_{\rm eq})/(1-y_s)]+\Omega x_{\rm eq}^2=0$ gives $x_{\rm eq}=0.19$ for $\Omega=-10$ kJ/mol and $0.30$ for $\Omega=+10$ kJ/mol, against 0.222 for ideal mixing, and the converted fractions move with it.

The model isolates the change in driving force. In real films Pt can also change the texture and the interface energy and can segregate to boundaries, so the calculation does not say what share of the observed stabilization comes from mixing entropy. The result concerns conversion to NiSi2. A monosilicide film can also fail by agglomerating into islands, which is governed by surface, interface and grain-boundary energies and by diffusion. A smaller driving force for NiSi2 does not by itself prevent that.
